# Initial circular polarisation of luminescence from bulk GaAs and a quantum well

## Problem

Circularly polarised light enters an unstrained bulk GaAs crystal along a cubic axis, $+z$. Its photon energy lies above the gap $E_g$ but below $E_g+\Delta_{so}$, where $\Delta_{so}$ is the spin-orbit splitting of the valence band. The luminescence is observed along the same axis.

Polarisation is labelled by angular momentum about the fixed $+z$ axis: absorbing a $\sigma^+$ photon adds $+\hbar$, and emitting one removes $+\hbar$. The pump is $\sigma^+$. Define

$$P_s=\frac{n_\uparrow-n_\downarrow}{n_\uparrow+n_\downarrow},\qquad P=\frac{I_+-I_-}{I_++I_-},$$

where $n_{\uparrow,\downarrow}$ are the conduction-electron densities with spin $\pm\hbar/2$ along $z$, and $I_\pm$ are the emitted $\sigma^\pm$ intensities.

(a) Find $P_s$ just after absorption at the band edge.

(b) Show whether the result survives at finite wavevector, where heavy and light holes have different, warped bands.

(c) Find the initial $P$, and state what "initial" has to mean.

(d) Repeat the calculation for an ideal quantum well in which only heavy holes take part.

(e) For GaAs at 10 K pumped at 800 nm, and for a 10 nm GaAs well pumped 3 meV above its heavy-hole edge, estimate how far neglected effects move the results.

## Solution

### (a) Absorption at the band edge

The conduction state is an s-like orbital $S$ times a spin. The valence states are built from p-like orbitals $X,Y,Z$ times a spin. The electric-dipole operator does not act on spin, and cubic symmetry leaves one constant $p_0$:

$$\langle S,s|\mathbf e\cdot\mathbf p|X_j,s'\rangle=p_0\,e_j\,\delta_{ss'} .$$

For $\sigma^+$ light, $\mathbf e=(1,i,0)/\sqrt2$. The orbitals with definite angular momentum are $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$ and $|0\rangle=Z$. Their amplitudes to $S$ are

$$|{-1}\rangle:\ \tfrac{p_0}{2}[1+i(-i)]=p_0,\qquad |{+1}\rangle:\ -\tfrac{p_0}{2}[1+i\cdot i]=0,\qquad |0\rangle:\ 0 .$$

Only the $|{-1}\rangle$ part of a valence state absorbs, as conservation of angular momentum requires. Spin-orbit coupling puts the four states with $J=3/2$ at the top of the valence band. The two that contain $|{-1}\rangle$ are

$$|\tfrac32,-\tfrac32\rangle=|{-1}\rangle\!\downarrow,\qquad
|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac13}\,|{-1}\rangle\!\uparrow+\sqrt{\tfrac23}\,|0\rangle\!\downarrow .$$

In units of $|p_0|^2$, the heavy-hole transition produces a down electron with strength 1, and the light-hole transition produces an up electron with strength $1/3$. Hence

$$P_s=\frac{\tfrac13-1}{\tfrac13+1}=-\frac12 .$$

Three quarters of the electrons have spin down. The light never acted on the spin; the polarisation comes from the correlation between orbit and spin in the valence states.

### (b) Finite wavevector

A form that does not depend on the choice of basis is needed here. Let $\mathbf L$ be the orbital angular momentum in units of $\hbar$, with $L=1$, and $\boldsymbol\sigma$ the Pauli matrices. Since $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-L(L+1)-\tfrac34$, its value is $1$ for $J=3/2$ and $-2$ for $J=1/2$. The projector on the $J=3/2$ states is therefore

$$\Pi=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},$$

which gives 1 and 0 in the two cases.

Write the dipole matrix, without $p_0$, as $D(\mathbf e)$, with elements $e_j\delta_{ss'}$. A filled $J=3/2$ set generates electrons with spin matrix $A(\mathbf e)=D\Pi D^\dagger$. In the $X,Y,Z$ basis $(L_k)_{ij}=-i\varepsilon_{kij}$, so

$$\sum_{ij}e_i(L_k)_{ij}e_j^*=-i(\mathbf e\times\mathbf e^*)_k,
\qquad
A(\mathbf e)=\frac{2|\mathbf e|^2-i\boldsymbol\sigma\cdot(\mathbf e\times\mathbf e^*)}{3}.$$

For $\sigma^+$ light, $(\mathbf e\times\mathbf e^*)_z=[1(-i)-i(1)]/2=-i$, and $A=(2-\sigma_z)/3$. Its diagonal elements, $1/3$ for up and $1$ for down, reproduce part (a).

At finite $\mathbf k$, heavy and light holes are separate bands whose states depend on the direction of $\mathbf k$. Let $\Pi_b(\mathbf k)$ project on the two spin-degenerate states of band $b$, and let $w_b(\mathbf k)$ be the weight with which the pump selects them. The electrons from this band have the total spin matrix

$$D\,M_b\,D^\dagger,\qquad M_b=\sum_{\mathbf k}w_b(\mathbf k)\,\Pi_b(\mathbf k).$$

In an unstrained crystal the weights have cubic symmetry, so $M_b$ commutes with every cubic symmetry operation. The four $J=3/2$ states form one irreducible representation of that symmetry. By Schur's lemma, $M_b=c_b\Pi$. Taking the trace, with $\mathrm{Tr}\,\Pi_b=2$ and $\mathrm{Tr}\,\Pi=4$, gives

$$c_b=\frac12\sum_{\mathbf k}w_b(\mathbf k).$$

Thus each band separately gives $P_s=-1/2$. Neither the warping nor the ratio of the densities of states matters. The argument assumes a pure s-type conduction band, spin-degenerate bands and no split-off admixture. It concerns the sum over all directions of $\mathbf k$: electrons with one particular $\mathbf k$ can have another polarisation.

The upper limit on photon energy has the same origin. The split-off projector is $1-\Pi=(1-\mathbf L\cdot\boldsymbol\sigma)/3$, which gives the spin matrix $(1+\sigma_z)/3$ for $\sigma^+$ light, hence $P_s=+1$. Adding it with equal weight to $A$ gives $(2-\sigma_z)/3+(1+\sigma_z)/3=1$, and the spin polarisation vanishes.

### (c) Initial luminescence from the bulk

Let $\rho_e$ be the electron spin matrix and $\rho_h$ the matrix of valence states occupied by holes. If the electron and hole polarisations are uncorrelated,

$$I(\mathbf e)\propto\mathrm{Tr}\,[D^\dagger\rho_eD\rho_h].$$

Suppose that collisions have removed the correlation of spin with $\mathbf k$ and all hole polarisation, while the electron spin has not yet relaxed. Then $\rho_h\propto\Pi$. By the argument of part (b), this holds for a thermal mixture of heavy and light holes as well. With $\rho_e=(1+P_s\sigma_z)/2$ and $A(\sigma^\pm)=(2\mp\sigma_z)/3$,

$$I_\pm\propto\mathrm{Tr}\left[\frac{1+P_s\sigma_z}{2}\,\frac{2\mp\sigma_z}{3}\right]=\frac{2\mp P_s}{3},$$

because $\mathrm{Tr}\,1=2$, $\mathrm{Tr}\,\sigma_z=0$ and $\sigma_z^2=1$. Therefore

$$P=\frac{(2-P_s)-(2+P_s)}{(2-P_s)+(2+P_s)}=-\frac{P_s}{2}=+\frac14 .$$

The initial circular polarisation is **25 percent**. One factor $1/2$ arises in absorption and a second in emission, since an electron of either spin can recombine with both kinds of hole.

The word "initial" therefore names a time window, not the instant of absorption. At the band edge, holes that kept their polarisation would occupy only $m_J=-3/2$ and $-1/2$. Emission of $\sigma^-$ light needs a hole with $m_J=+3/2$ or $+1/2$, so $I_-=0$ and $P$ would be 100 percent. Loss of hole polarisation reduces this to 25 percent.

Electron spin relaxation then ends the window. Let $\tau$ be the recombination lifetime, equal for both spins, and $\tau_s$ the decay time of the spin difference. After a short pulse, $n_\uparrow-n_\downarrow$ decays at the rate $1/\tau+1/\tau_s$ and the total density at $1/\tau$, so $P(t)=\tfrac14e^{-t/\tau_s}$. Under continuous pumping with generation rates $G_{\uparrow,\downarrow}$,

$$n_\uparrow-n_\downarrow=\frac{G_\uparrow-G_\downarrow}{1/\tau+1/\tau_s},\qquad
n_\uparrow+n_\downarrow=\tau(G_\uparrow+G_\downarrow),$$

and division gives $P=\tfrac14/(1+\tau/\tau_s)$. For chosen values $\tau=0.5$ ns and $\tau_s=1.0$ ns, this is $25/1.5=16.7$ percent.

Light leaving through the entrance face travels along $-z$. Its label about $+z$ is unchanged, but its helicity, referred to its own direction of travel, is reversed. The sign has to be assigned accordingly in a reflection geometry.

### (d) Heavy holes only

Confinement along $z$ separates the heavy-hole states $|{-1}\rangle\!\downarrow$ and $|{+1}\rangle\!\uparrow$ from the light-hole states. At zero in-plane wavevector, a $\sigma^+$ pump resonant with heavy holes alone excites only $|{-1}\rangle\!\downarrow$. Every electron has spin down, and $P_s=-1$.

In emission, a down electron can fill only a hole in $|{-1}\rangle\!\downarrow$, which gives $\sigma^+$ light. An up electron gives only $\sigma^-$ light. With unpolarised heavy holes $I_\pm\propto(1\mp P_s)/2$, and

$$P=-P_s=+1 .$$

The initial polarisation is **100 percent**. Both factors $1/2$ of the bulk have gone. Unlike the bulk result, this one does not require the holes to keep or to lose their polarisation, provided some holes of the matching kind are present.

An intermediate case shows how the well approaches the bulk. Let each light-hole state have population $r$ relative to each heavy-hole state. A down electron then also emits $\sigma^-$ light into $m_J=+1/2$, with strength $r/3$. For electrons with $P_s=-1$,

$$P=\frac{1-r/3}{1+r/3}=\frac{3-r}{3+r}.$$

The limit $r=0$ gives 1, and $r=1$ restores the bulk emission factor $1/2$.

### (e) Numbers for GaAs

**Bulk.** The 800 nm pump has photon energy 1.5498 eV. With $E_g=1.519$ eV, the excess is 30.8 meV, far below $\Delta_{so}=341$ meV. A numerical sum over warped bands, for a pump of 1.0 meV rms width, assigns 67.5 percent of the absorption to the heavy-hole band. The spin polarisation is nevertheless $-50.0$ percent from each band, and emission to thermal holes gives $P=25.0$ percent, as part (b) requires. Including split-off admixture changes $P_s$ only to $-49.97$ percent. An eight-band model that also mixes the conduction and valence bands gives about $-49.94$ percent, so the result is $-50$ percent to within about 0.1 point.

Residual strain matters much more. At 10 K, $k_BT=0.862$ meV, so a heavy-light splitting of 0.30 meV changes the hole populations appreciably. At the band edge, with $P_s$ held at $-1/2$, the emission factor above gives $P=\tfrac12(3-r)/(3+r)$. If heavy holes are favoured, $r=e^{-0.30/0.862}=0.706$ and

$$P=\frac12\,\frac{2.294}{3.706}=31.0\ \text{percent}.$$

If light holes are favoured, $r=1.416$ and $P=17.9$ percent. The sum over finite wavevectors, with strain included in both absorption and emission, gives 30.7 and 18.3 percent. This sum assumes that thermal free electrons recombine with holes at the same $\mathbf k$. The light electron mass then selects holes near $k=0$, and the band-edge estimate is close to the fuller sum. If recombination does not conserve $\mathbf k$ and samples the whole thermal hole population, the same splitting gives only about 27.8 and 22.0 percent.

The other bulk corrections are smaller:

- At $10^{15}$ cm$^{-3}$ photoexcited electrons, Fermi filling lowers $P$ to about 24.7 percent if all holes are given the heavy mass along a cubic axis, $0.35\,m_0$; the lighter holes of the real bands lower it slightly more. The more numerous spin species extends to larger $k$, where fewer thermal holes are available for recombination at the same $k$.
- At an internal angle $\theta$, replacing $z$ by the viewing direction in $A(\mathbf e)$ gives $P=\tfrac14\cos\theta$. A lens of numerical aperture 0.50 accepts internal angles up to $8.0^\circ$ for refractive index 3.6, where $P=24.8$ percent.

**Well.** The model has barriers of 250 meV for electrons and 150 meV for holes, with the same masses in well and barrier. The lowest electron, heavy-hole and light-hole levels are 32.8, 7.8 and 23.1 meV. The heavy-hole edge is at

$$1.519+0.0328+0.0078=1.5596\ \text{eV},$$

and the light-hole edge is 15.2 meV higher. The 800 nm bulk pump lies below both edges, so the well needs its own pump, at 793.4 nm. This lies 3.0 meV above the heavy-hole edge and cannot reach the light-hole edge.

At this excess energy the in-plane wavevector is 0.061 nm$^{-1}$, and heavy-light mixing is no longer zero. A four-band calculation gives $P_s=-99.88$ percent, so the fraction of electrons with the unwanted spin is $(1-0.9988)/2\approx0.06$ percent.

Thermal light holes are negligible at 10 K, where $r\approx2\times10^{-8}$. With the same levels and $P_s=-1$ held fixed, but holes at 300 K, $r=0.555$ and

$$P=\frac{3-0.555}{3+0.555}\approx69\ \text{percent}.$$

This estimate assumes equal in-plane masses for the two hole bands and neglects their mixing at finite in-plane wavevector. At 300 K neither simplification is accurate, and together the real masses and the mixing lower $P$ further, to roughly 62 percent in this model. A selectively pumped well therefore need not emit fully polarised light when it is warm.

**Comparison with real samples.** The band parameters are rough typical values for GaAs; the lifetimes, barriers and residual splitting are chosen for illustration. Electron spin-relaxation times vary widely with doping and temperature, so the steady value of 16.7 percent is not characteristic of GaAs in general. The assumption of zero strain can fail in mounted or layered films, and the chosen 0.30 meV splitting already moves $P$ by about 6 or 7 percentage points at 10 K for $\mathbf k$-conserving recombination, and by about 3 points without $\mathbf k$ conservation. Excitons are also omitted. Their estimated bulk binding energy, 3.7 meV, exceeds $k_BT$, so they can matter for the spectrum of a pure sample. In the well they narrow the window for selective pumping. A simple estimate for this model binds the light-hole exciton by about 9 meV, which places it 6 to 7 meV above the free heavy-hole edge, only 3 to 4 meV above the pump. Valence-band mixing and dielectric mismatch, omitted in that estimate, bind it more strongly. The near-complete electron polarisation in the well holds only if the pump misses this line. The bulk factor $1/2$ still applies to an exciton if its hole is unpolarised, uncorrelated with the electron spin and in an isotropic orbital state. Finally, resident unpolarised electrons, as in n-type material, would dilute $P_s$ and lower both initial polarisations.

These conditions also govern the use of $P$ as a measure of electron spin. Along the axis and with unpolarised holes, $P_s=-2P$ for unstrained bulk, but $P_s=-P$ for a well emitting through heavy holes alone. If the holes in the well keep some polarisation, $P$ depends on it too, unless the electrons are fully polarised. The remaining inputs and values are in the numerical output.

## Calculated quantities

```
Gap, split-off energy (rough): 1.519, 0.341 eV
Electron mass (rough): 0.067 m0
Luttinger parameters (rough): 6.98, 2.06, 2.93
Temperature: 10 K; kT: 0.862 meV
Bulk pump wavelength: 800 nm; photon: 1.5498 eV
Pump excess above gap: 30.8 meV; rms width: 1.0 meV
Margin below split-off edge: 310.2 meV
Strength -3/2 to -1/2: 1.0000; -1/2 to +1/2: 0.3333
Strength ratio: 3.000
Bulk electron spin polarisation: -50.00 %
Bulk initial luminescence polarisation: 25.00 %
Heavy-hole well electron polarisation: -100.00 %
Heavy-hole well luminescence polarisation: 100.00 %
Bulk luminescence if holes stay polarised: 100.00 %
Spin polarisation, split-off band alone: 100.00 %
Spin polarisation, all six states: 0.00 %
Finite k, heavy band spin polarisation: -50.000 %
Finite k, light band spin polarisation: -50.000 %
Finite k, heavy-band share of absorption: 67.5 %
Finite k, total spin polarisation: -50.000 %
Finite k, thermal luminescence: 25.000 %
Spin polarisation with split-off admixture: -49.967 %
Residual strain splitting: 0.30 meV
Luminescence, heavy holes favoured: 30.72 %
Luminescence, light holes favoured: 18.33 %
Photoelectron density: 1.0e+15 cm^-3
Unpolarised zero-temperature Fermi energy: 0.544 meV
Luminescence with electron degeneracy: 24.67 %
Relative permittivity (rough): 12.9
Bulk exciton binding estimate: 3.73 meV
Numerical aperture: 0.50; refractive index (rough): 3.6
Largest internal collection angle: 7.98 deg
Bulk polarisation at that angle: 24.76 %
Well polarisation at that angle: 99.995 %
Lifetime, spin relaxation time: 0.5, 1.0 ns
Steady bulk, well polarisation: 16.67, 66.67 %
Well width: 10 nm
Electron, hole barriers: 250, 150 meV
Heavy, light masses along z: 0.350, 0.090 m0
Levels e1, hh1, lh1: 32.77, 7.83, 23.07 meV
Heavy-light splitting in well: 15.24 meV
Well heavy-hole edge: 1.5596 eV
Well pump: 3.0 meV above edge, 793.4 nm
In-plane wavevector at well pump: 0.0612 nm^-1
Well electron polarisation with band mixing: -99.876 %
Well at 10 K: light/heavy ratio 2.09e-08, luminescence 100.00 %
Well at 300 K: light/heavy ratio 5.55e-01, luminescence 68.80 %
```
